**Zero-point energy of hydrogen absorption in palladium**

For ½ H₂(gas) → H(in Pd), the harmonic zero-point energy changes by ΔE₀ = (3/2)ħω − (1/4)ħΩ per H atom. Here ħω = 69 meV is the quantum of each of three site modes, and ħΩ = 546 meV is the harmonic quantum of the molecule. The program asserts that ground levels from finite-difference radial equations agree with this formula; both give −33.0 meV. It also asserts that the change vanishes at a site quantum of 91 meV, and that a lattice model with very heavy host atoms gains (3/2)ħω per hydrogen atom. Further assertions cover the Morse ground level, the first-order quartic shift, the expansion estimate and the thermal energies. The output shows that host expansion, at about −12 meV, is the largest of the four corrections estimated with rough or chosen inputs. At 300 K the thermal enthalpy change of the hydrogen alone is about −29 meV per H atom, close in size to the zero-point term. The change in the host's thermal energy is not included.

## Numerical check

```python
"""
Result under test: for 1/2 H2(gas) -> H(in palladium), the harmonic change of
zero-point energy per H atom is
    change = (3/2) E_site - (1/4) E_mol,
E_site = quantum of each of three equal modes of H in its octahedral site,
E_mol  = harmonic vibrational quantum of the H2 molecule.
Energies are in meV and lengths in nm unless a name says otherwise.
Radial Schroedinger equations, a lattice model and level sums test the result
and size the effects that it neglects.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

MEV = 1e-3 * const.e
HBAR = const.hbar
mass_h = const.m_p + const.m_e
mass_pd = 106.42 * const.atomic_mass

# Inputs: the two quanta are given, the others are rough or chosen values.
E_site, E_mol = 69.0, 546.0
bond, well_depth = 0.074, 4750.0
lattice_constant, host_top = 0.39, 28.0
gruneisen, volume_ratio = 2.2, 0.19
quartic = 2.0
temperature = 300.0
kT = const.k * temperature / MEV


def kinetic_factor(mass):
    """hbar^2/(2 mass) in meV nm^2."""
    return HBAR**2 / (2 * mass) / MEV * 1e18


kin_atom = kinetic_factor(mass_h)
kin_pair = kinetic_factor(mass_h / 2)


def radial_levels(kin, potential, J=0, count=2):
    """Lowest levels of the radial equation with u(0)=0, finite differences."""
    points, r_max = 4000, 0.25
    step = r_max / (points + 1)
    r = step * np.arange(1, points + 1)
    diagonal = 2 * kin / step**2 + potential(r) + kin * J * (J + 1) / r**2
    off = np.full(points - 1, -kin / step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, count - 1))


def site_ground(quantum):
    return radial_levels(kin_atom,
                         lambda r: quantum**2 / (4 * kin_atom) * r**2)[0]


def molecule_well(r):
    return E_mol**2 / (4 * kin_pair) * (r - bond)**2


# Main result: numerical ground levels against the derived formula.
zpe_site = 1.5 * E_site
zpe_mol = 0.5 * E_mol
change = zpe_site - zpe_mol / 2
site_numeric = site_ground(E_site)
mol_numeric = radial_levels(kin_pair, molecule_well)[0]
change_numeric = site_numeric - mol_numeric / 2
assert abs(site_numeric - zpe_site) < 0.01
assert abs(mol_numeric - zpe_mol) < 0.01
assert abs(change_numeric - change) < 0.02
assert abs(change + 33.0) < 0.5

# Break-even quantum, found from numerical levels.
break_even = E_mol / 6
root = brentq(lambda x: site_ground(x) - mol_numeric / 2, 60, 120, xtol=1e-5)
assert abs(root - break_even) < 0.02

# Rotational constant and its check against the J=1 radial equation.
rot_const = kin_pair / bond**2
first_rotation = radial_levels(kin_pair, molecule_well, J=1)[0] - mol_numeric
assert abs(first_rotation / (2 * rot_const) - 1) < 0.06  # rigid-bond error

# Molecular anharmonicity: Morse well with the same curvature.
morse_a = E_mol / np.sqrt(4 * kin_pair * well_depth)
morse = radial_levels(
    kin_pair,
    lambda r: well_depth * (1 - np.exp(-morse_a * (r - bond)))**2)
morse_formula = E_mol / 2 - E_mol**2 / (16 * well_depth)
assert abs(morse[0] - morse_formula) < 0.05
morse_transition = morse[1] - morse[0]
correction_morse = -(morse[0] - zpe_mol) / 2

# Site anharmonicity: quartic term, 0->1 transition held at E_site.
basis = 70
ladder = np.diag(np.sqrt(np.arange(1, basis) / 2), 1)
coordinate = ladder + ladder.T
q4 = np.linalg.matrix_power(coordinate, 4)[:60, :60]


def quartic_levels(quantum, strength):
    matrix = np.diag(quantum * (np.arange(60) + 0.5)) + strength * q4
    return np.linalg.eigvalsh(matrix)


def fitted_levels(strength):
    def mismatch(quantum):
        levels = quartic_levels(quantum, strength)
        return levels[1] - levels[0] - E_site
    return quartic_levels(brentq(mismatch, 30, 80, xtol=1e-11), strength)


weak = 0.1
weak_shift = fitted_levels(weak)[0] - E_site / 2
assert abs(weak_shift / (-0.75 * weak) - 1) < 0.03  # second-order remainder
site_levels = fitted_levels(quartic)
correction_quartic = 3 * (site_levels[0] - E_site / 2)


# Lattice model: fcc Pd with nearest-neighbour springs, H in every
# octahedral site, bound by longitudinal springs to six Pd neighbours.
def lattice_quanta(theta, k_host, k_bond, m_host, with_h):
    """Mode quanta in meV; theta = wavevector times half lattice constant."""
    count = len(theta)
    host = np.zeros((count, 3, 3))
    for i, j in ((0, 1), (0, 2), (1, 2)):
        for sign in (1, -1):
            n = np.zeros(3)
            n[i], n[j] = 1 / np.sqrt(2), sign / np.sqrt(2)
            weight = 2 * k_host * (1 - np.cos(theta[:, i]
                                              + sign * theta[:, j]))
            host += weight[:, None, None] * np.outer(n, n)
    if with_h:
        full = np.zeros((count, 6, 6))
        full[:, :3, :3] = (host + 2 * k_bond * np.eye(3)) / m_host
        full[:, 3:, 3:] = 2 * k_bond * np.eye(3) / mass_h
        for i in range(3):
            link = -2 * k_bond * np.cos(theta[:, i])
            link = link / np.sqrt(m_host * mass_h)
            full[:, i, i + 3] = link
            full[:, i + 3, i] = link
    else:
        full = host / m_host
    return HBAR * np.sqrt(np.linalg.eigvalsh(full)) / MEV


mesh = (np.arange(12) + 0.5) * 2 * np.pi / 12
theta_grid = np.stack(np.meshgrid(mesh, mesh, mesh, indexing='ij'),
                      axis=-1).reshape(-1, 3)
k_host = mass_pd * (host_top * MEV / HBAR)**2 / 8
k_bond = mass_h * (E_site * MEV / HBAR)**2 / 2
edge = np.array([[np.pi, 0.0, 0.0]])
assert abs(lattice_quanta(edge, k_host, 0, mass_pd, False).max()
           - host_top) < 1e-6


def lattice_energies(m_host):
    bare = lattice_quanta(theta_grid, k_host, k_bond, m_host, False)
    loaded = lattice_quanta(theta_grid, k_host, k_bond, m_host, True)
    return (bare.sum(axis=1).mean() / 2,
            loaded[:, :3].sum(axis=1).mean() / 2,
            loaded[:, 3:].sum(axis=1).mean() / 2)


host_bare, host_loaded, optical = lattice_energies(mass_pd)
lattice_added = host_loaded + optical - host_bare
heavy = lattice_energies(mass_pd * 1e6)
assert abs(heavy[1] + heavy[2] - heavy[0] - zpe_site) < 0.01
assert abs(lattice_added / zpe_site - 1) < 0.03
correction_lattice = lattice_added - zpe_site

# Host softening by expansion: frequencies scale as volume^(-gruneisen).
correction_expansion = -gruneisen * volume_ratio * host_bare
dilute = 1e-4
k_soft = k_host * (1 + dilute * volume_ratio)**(-2 * gruneisen)
soft = lattice_quanta(theta_grid, k_soft, 0, mass_pd, False)
slope = (soft.sum(axis=1).mean() / 2 - host_bare) / dilute
assert abs(slope / correction_expansion - 1) < 1e-3
correction_sum = (correction_morse + correction_quartic
                  + correction_lattice + correction_expansion)

# Translational zero-point energy of H2 in a cubic box of side 1 micrometre.
box_side = 1e-6
translation = 3 * const.h**2 / (8 * 2 * mass_h * box_side**2) / MEV

# Tunnelling: ground-band width in a cosine potential of equal curvature.
hop = lattice_constant / np.sqrt(2)
barrier = E_site**2 / (2 * kin_atom) * hop**2 / (2 * np.pi**2)
recoil = kin_atom * (2 * np.pi / hop)**2


def band_width(cut):
    mp.mp.dps = 30
    grounds = []
    for shift in (mp.mpf(0), mp.mpf(1) / 2):
        first = -cut if shift == 0 else -cut - 1
        numbers = list(range(first, cut + 1))
        matrix = mp.zeros(len(numbers))
        for i, number in enumerate(numbers):
            matrix[i, i] = mp.mpf(recoil) * (number + shift)**2 + barrier / 2
            if i:
                matrix[i, i - 1] = matrix[i - 1, i] = -mp.mpf(barrier) / 4
        values = mp.eigsy(matrix, eigvals_only=True)
        grounds.append(min(values))
    return float(grounds[1] - grounds[0])


width = band_width(15)
assert width > 0
assert abs(band_width(18) / width - 1) < 1e-3
assert width < 1e-3

# Heat content at the temperature of use, measured from the ground levels.
thermal_site = 3 * E_site / np.expm1(E_site / kT)
n = np.arange(200)
weights = (n + 1) * (n + 2) / 2 * np.exp(-n * E_site / kT)
assert abs((weights * n * E_site).sum() / weights.sum() - thermal_site) < 1e-8
J = np.arange(40)
rot_levels = rot_const * J * (J + 1)
rot_weights = np.where(J % 2 == 0, 1, 3) * (2 * J + 1)
rot_weights = rot_weights * np.exp(-rot_levels / kT)
rot_energy = (rot_weights * rot_levels).sum() / rot_weights.sum()
assert abs(rot_energy - (kT - rot_const / 3)) < 0.3
vib_energy = E_mol / np.expm1(E_mol / kT)
thermal_gas = (2.5 * kT + rot_energy + vib_energy) / 2
thermal_change = thermal_site - thermal_gas
factor = np.exp(-change / kT)
to_kj = MEV * const.N_A / 1000

print(f"Site quantum, each of three modes: {E_site:.1f} meV")
print(f"Molecular harmonic quantum: {E_mol:.1f} meV")
print(f"Zero-point energy of H in Pd, formula: {zpe_site:.1f} meV")
print(f"Zero-point energy of H in Pd, radial equation: {site_numeric:.3f} meV")
print(f"Zero-point energy of H2, formula: {zpe_mol:.1f} meV")
print(f"Zero-point energy of H2, radial equation: {mol_numeric:.3f} meV")
print(f"Half of the H2 zero-point energy: {zpe_mol / 2:.1f} meV")
print(f"CHANGE per H atom, formula: {change:.1f} meV")
print(f"Change per H atom, radial equations: {change_numeric:.3f} meV")
print(f"Change per mole of H atoms: {change * to_kj:.2f} kJ/mol")
print(f"Change per H2 molecule absorbed: {2 * change:.1f} meV")
print(f"Break-even site quantum, formula: {break_even:.1f} meV")
print(f"Break-even site quantum, numerical: {root:.3f} meV")
print(f"Bond length, rough input: {bond:.3f} nm")
print(f"Rotational constant of H2: {rot_const:.2f} meV")
print(f"Morse well depth, rough input: {well_depth / 1000:.2f} eV")
print(f"Morse zero-point energy of H2, numerical: {morse[0]:.2f} meV")
print(f"Morse zero-point energy of H2, formula: {morse_formula:.2f} meV")
print(f"Morse 0->1 transition: {morse_transition:.1f} meV")
print(f"Quartic strength, chosen: {quartic:.1f} meV")
print(f"Quartic well, 1->2 transition: {site_levels[2]-site_levels[1]:.2f} meV")
print(f"Quartic well, ground level per mode: {site_levels[0]:.2f} meV")
print(f"Top host phonon quantum, rough input: {host_top:.1f} meV")
print(f"Pd-Pd spring constant: {k_host:.1f} N/m")
print(f"Pd-H spring constant: {k_bond:.2f} N/m")
print(f"Host zero-point energy per Pd, no H: {host_bare:.2f} meV")
print(f"Lower three branches with H: {host_loaded:.2f} meV")
print(f"Upper three branches with H: {optical:.2f} meV")
print(f"Lattice zero-point energy added per H: {lattice_added:.2f} meV")
print(f"Grueneisen parameter, rough input: {gruneisen:.1f} (no unit)")
print(f"Added volume / Pd volume, rough: {volume_ratio:.2f} (no unit)")
print(f"Correction, molecular anharmonicity: {correction_morse:+.2f} meV")
print(f"Correction, site anharmonicity: {correction_quartic:+.2f} meV")
print(f"Correction, recoil and stiffening: {correction_lattice:+.2f} meV")
print(f"Correction, host expansion: {correction_expansion:+.1f} meV")
print(f"Sum of these four corrections: {correction_sum:+.1f} meV")
print(f"Translational zero-point energy, 1 um box: {translation:.1e} meV")
print(f"Lattice constant, rough input: {lattice_constant:.2f} nm")
print(f"Distance between octahedral sites: {hop:.3f} nm")
print(f"Cosine barrier of equal curvature: {barrier:.0f} meV")
print(f"Tunnelling ground-band width: {width:.1e} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.2f} meV")
print(f"Thermal energy of H in Pd: {thermal_site:.1f} meV")
print(f"Rotational thermal energy per H2: {rot_energy:.1f} meV")
print(f"Vibrational thermal energy per H2: {vib_energy:.1e} meV")
print(f"Thermal enthalpy of gas per H atom: {thermal_gas:.1f} meV")
print(f"Thermal enthalpy change per H, without host: {thermal_change:.1f} meV")
print(f"Zero-point plus thermal change, without host: {change + thermal_change:.1f} meV")
print(f"Zero-point factor in equilibrium constant: {factor:.2f} (no unit)")
print("PASS")
```

Printed output:

```
Site quantum, each of three modes: 69.0 meV
Molecular harmonic quantum: 546.0 meV
Zero-point energy of H in Pd, formula: 103.5 meV
Zero-point energy of H in Pd, radial equation: 103.500 meV
Zero-point energy of H2, formula: 273.0 meV
Zero-point energy of H2, radial equation: 273.000 meV
Half of the H2 zero-point energy: 136.5 meV
CHANGE per H atom, formula: -33.0 meV
Change per H atom, radial equations: -33.000 meV
Change per mole of H atoms: -3.18 kJ/mol
Change per H2 molecule absorbed: -66.0 meV
Break-even site quantum, formula: 91.0 meV
Break-even site quantum, numerical: 91.000 meV
Bond length, rough input: 0.074 nm
Rotational constant of H2: 7.57 meV
Morse well depth, rough input: 4.75 eV
Morse zero-point energy of H2, numerical: 269.08 meV
Morse zero-point energy of H2, formula: 269.08 meV
Morse 0->1 transition: 514.6 meV
Quartic strength, chosen: 2.0 meV
Quartic well, 1->2 transition: 73.49 meV
Quartic well, ground level per mode: 33.28 meV
Top host phonon quantum, rough input: 28.0 meV
Pd-Pd spring constant: 40.0 N/m
Pd-H spring constant: 9.20 N/m
Host zero-point energy per Pd, no H: 28.63 meV
Lower three branches with H: 29.49 meV
Upper three branches with H: 103.77 meV
Lattice zero-point energy added per H: 104.62 meV
Grueneisen parameter, rough input: 2.2 (no unit)
Added volume / Pd volume, rough: 0.19 (no unit)
Correction, molecular anharmonicity: +1.96 meV
Correction, site anharmonicity: -3.65 meV
Correction, recoil and stiffening: +1.12 meV
Correction, host expansion: -12.0 meV
Sum of these four corrections: -12.5 meV
Translational zero-point energy, 1 um box: 3.1e-07 meV
Lattice constant, rough input: 0.39 nm
Distance between octahedral sites: 0.276 nm
Cosine barrier of equal curvature: 442 meV
Tunnelling ground-band width: 7.9e-09 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Thermal energy of H in Pd: 15.4 meV
Rotational thermal energy per H2: 23.5 meV
Vibrational thermal energy per H2: 3.7e-07 meV
Thermal enthalpy of gas per H atom: 44.1 meV
Thermal enthalpy change per H, without host: -28.6 meV
Zero-point plus thermal change, without host: -61.6 meV
Zero-point factor in equilibrium constant: 3.58 (no unit)
PASS
```
